# Why a spin-selective tunnel barrier restores spin injection into semiconductors

**Question.** Roughly half of the current in a ferromagnetic metal may be spin polarized, yet almost none of that polarization survives when the current passes through a direct contact into a semiconductor. Why is it lost, and why should adding a resistance, in the form of a tunnel barrier, bring it back?

## The mechanism

A semiconductor has no built-in preference for either spin. To carry a spin current away from the contact by diffusion, it needs a spin accumulation there, that is, a difference between the electrochemical potentials of the two spins. At a direct contact the two materials share this accumulation. The metal then sees it too, and drives a spin current back into its own interior, where the spins relax. If the metal conducts this backflow much more easily than the semiconductor conducts the forward flow, nearly all the polarization goes back.

What matters is a ratio of two spin resistances, each combining resistivity with spin diffusion length. A barrier helps in two ways: it lets the accumulations on its two sides differ, and, if it transmits one spin better than the other, it drives a spin current itself. The second property is essential, as the formula will show.

## Two currents and their relaxation

Let the ferromagnet F fill $x<0$ and the semiconductor N fill $x>0$. All spins are parallel or antiparallel to one axis, transport is diffusive and linear, both regions are much longer than their spin diffusion lengths, and the interface flips no spins.

Let $J_\pm$ be $e$ times the electron flux of each spin toward $+x$, and $\phi_\pm$ the electrochemical potential divided by $e$. Then

$$J_\pm=-\sigma_\pm\phi_\pm',\qquad J=J_++J_-,\qquad J_s=J_+-J_-,\qquad a=\phi_+-\phi_- .$$

The polarization sought is $P=J_s(0)/J$. The conductivities are $\sigma_\pm=\sigma_F(1\pm\beta)/2$ in F and $\sigma_N/2$ for each spin in N, with $\rho=1/\sigma$ in either material.

Spin flips move electrons from the overfilled spin to the other at a rate proportional to $a$:

$$J_+'=-ga,\qquad J_-'=+ga .$$

The total current is therefore constant. Dividing each equation by its conductivity and subtracting gives

$$a''=-\frac{J_+'}{\sigma_+}+\frac{J_-'}{\sigma_-}
=g\left(\frac1{\sigma_+}+\frac1{\sigma_-}\right)a\equiv\frac{a}{\lambda^2}.$$

The accumulation decays exponentially away from the interface over the length $\lambda$.

In N, $g$ follows from the spin lifetime $\tau_s$. To first order $n_+-n_-=\tfrac12(dn/dE)\,e\,a$, where $dn/dE$ is the derivative of the total density with respect to the Fermi level. The difference $n_+-n_-$ decays at the rate $1/\tau_s$ while the sum is conserved, so each spin density changes at half that rate:

$$\frac{J_+'}{e}=-\frac{n_+-n_-}{2\tau_s}
\quad\Rightarrow\quad g=\frac{e^2}{4\tau_s}\frac{dn}{dE}.$$

With $1/\sigma_++1/\sigma_-=4/\sigma_N$ and the Einstein relation $\sigma_N=e^2D\,dn/dE$, this gives $\lambda_N^2=D\tau_s$.

## What each side demands

In N the decaying solution is $a=a_Ne^{-x/\lambda_N}$. Subtracting the two Ohm's laws at $x=0$,

$$J_s(0)=-\frac{\sigma_N}{2}a'(0)=\frac{a_N}{2r_N},\qquad r_N=\rho_N\lambda_N. \tag{1}$$

In F the conductivities differ, so I form a combination in which only $a'$ remains:

$$J_+(1-\beta)-J_-(1+\beta)=J_s-\beta J .$$

Inserting Ohm's law, both terms on the left acquire the factor $(1-\beta)(1+\beta)$:

$$J_s-\beta J=-\frac{\sigma_F(1-\beta^2)}{2}\,a'.$$

Here $a=a_Fe^{x/\lambda_F}$, which decays into the metal, so $a'(0)=a_F/\lambda_F$ and

$$J_s(0)=\beta J-\frac{a_F}{2r_F},\qquad r_F=\frac{\rho_F\lambda_F}{1-\beta^2}. \tag{2}$$

The ferromagnet is a source of spin current $\beta J$ with a shunt across it. The last term is the backflow, and a small $r_F$ makes the shunt strong.

## The direct contact

Without interface resistance each $\phi_\pm$ is continuous, hence $a_F=a_N$. Equation (1) gives $a_N=2r_NJ_s$, and (2) becomes

$$J_s=\beta J-\frac{r_N}{r_F}J_s
\quad\Rightarrow\quad P=\frac{\beta r_F}{r_F+r_N}. \tag{3}$$

The source current divides between two parallel paths. For $r_F\ll r_N$, $P\approx\beta r_F/r_N$; for $r_F\gg r_N$, $P\to\beta$.

Two possible escapes show how severe this is. One is a ferromagnet with $\beta\to1$, whose $r_F$ diverges at fixed $\rho_F\lambda_F$. The spin resistances become comparable only when $1-\beta^2\approx\rho_F\lambda_F/r_N$.

The other is a short semiconductor. Suppose N ends at $x=L$ in a perfect spin sink, where $a=0$. Then

$$a=a_N\frac{\sinh[(L-x)/\lambda_N]}{\sinh(L/\lambda_N)},\qquad
-a'(0)=\frac{a_N}{\lambda_N}\coth\frac{L}{\lambda_N}.$$

Comparison with (1) shows that $r_N$ is replaced by $r_N\tanh(L/\lambda_N)$, which is about $\rho_NL$ for short $L$. Matching the metal requires $L\approx r_F/\rho_N$. Both conditions are evaluated below.

## Adding the barrier

Let the interface have spin conductances per area

$$G_\pm=\frac{1\pm\gamma}{2RA},\qquad J_\pm=G_\pm[\phi_\pm(0^-)-\phi_\pm(0^+)].$$

$RA$ is the usual resistance-area product, since $G_++G_-=1/RA$. Subtracting the two potential drops,

$$a_F-a_N=\frac{J_+}{G_+}-\frac{J_-}{G_-}
=2RA\left[\frac{J_+}{1+\gamma}-\frac{J_-}{1-\gamma}\right].$$

Over the common denominator $1-\gamma^2$ the numerator is $J_+(1-\gamma)-J_-(1+\gamma)=J_s-\gamma J$, so

$$a_F-a_N=2r_b(J_s-\gamma J),\qquad r_b=\frac{RA}{1-\gamma^2}. \tag{4}$$

The term in $J_s$ is a resistance to spin current. The term $2\gamma r_bJ$ acts as a spin-driving voltage, supplied by the charge current as it crosses a selective interface.

From (2), $a_F=2r_F(\beta J-J_s)$, and from (1), $a_N=2r_NJ_s$. Inserting both in (4) and dividing by $2J$,

$$r_F(\beta-P)-r_NP=r_b(P-\gamma).$$

Collecting the terms in $P$ gives

$$\boxed{P=\frac{\beta r_F+\gamma r_b}{r_F+r_N+r_b}}. \tag{5}$$

Reversing the current reverses $J_s$ and $a$ together and leaves $P$ unchanged in this linear model.

Equation (5) separates the two roles of the barrier. If $\gamma=0$, the barrier adds to the denominator alone and lowers $|P|$. If $\gamma\ne0$ and $r_b\gg r_F,r_N$, then $P\to\gamma$: the current takes on the polarization of the barrier, not that of the metal. Setting $P=\gamma/2$ in (5) and multiplying by $2(r_F+r_N+r_b)/\gamma$ gives

$$\frac{2\beta r_F}{\gamma}+2r_b=r_F+r_N+r_b
\quad\Rightarrow\quad r_b=r_N+r_F-\frac{2\beta r_F}{\gamma}.$$

For $r_F\ll r_N$ and $\gamma$ not very small, half restoration needs $r_b\approx r_N$.

A larger barrier does not improve everything. At fixed current, $a_N=2r_NPJ$ rises with $P$ and saturates. At a fixed voltage $V$ across a barrier that dominates the resistance, $J\approx V/RA$ and $a_N\approx2\gamma r_NV/RA$, which falls as the barrier thickens.

## Why tunnelling can be selective

A one-dimensional model shows how a barrier can combine high resistance with selectivity. Take equal masses, normal incidence, wave number $k$ in F (different for the two spins), $q$ in N, and decay constant $\kappa$ in a barrier of thickness $d$ with $e^{-2\kappa d}\ll1$.

At the first face the growing wave is negligible. Matching $e^{ikx}+re^{-ikx}$ to $Ae^{-\kappa x}$ gives

$$1+r=A,\qquad ik(1-r)=-\kappa A .$$

Multiplying the first by $ik$ and adding the second, $2ik=(ik-\kappa)A$, so $|A|^2=4k^2/(k^2+\kappa^2)$.

At the second face the arriving amplitude $Ae^{-\kappa d}$ produces a reflected amplitude $C$ and a transmitted amplitude $t$:

$$Ae^{-\kappa d}+C=t,\qquad -\kappa Ae^{-\kappa d}+\kappa C=iqt .$$

Multiplying the first by $\kappa$ and subtracting the second, $2\kappa Ae^{-\kappa d}=(\kappa-iq)t$. The transmission probability is the flux ratio

$$T=\frac qk|t|^2=\frac{16kq\kappa^2e^{-2\kappa d}}{(\kappa^2+k^2)(\kappa^2+q^2)}.$$

The spin dependence lies in $k/(\kappa^2+k^2)$. With $G_\pm\propto T_\pm$,

$$\gamma=\frac{k_+(\kappa^2+k_-^2)-k_-(\kappa^2+k_+^2)}{k_+(\kappa^2+k_-^2)+k_-(\kappa^2+k_+^2)}
=\frac{k_+-k_-}{k_++k_-}\,\frac{\kappa^2-k_+k_-}{\kappa^2+k_+k_-}.$$

Thickness cancels from $\gamma$ but enters the resistance exponentially. The sign can reverse when $\kappa^2<k_+k_-$, so $\gamma$ belongs to the metal and barrier together.

For $k_+=10$, $k_-=4$, $\kappa=10$ and $q=1\ \mathrm{nm^{-1}}$, the formula gives $(6/14)(60/140)=0.184$. Exact wave matching, with the growing wave kept, gives 0.1836 at 0.5 nm and 0.1837 at 1.0 nm, while the transmission falls by a factor of $2.2\times10^4$. This model does not predict $\gamma$ for crystalline MgO, where the symmetry of the Bloch states also matters.

## Numbers for a metal, MgO and silicon

The following parameters are rough values for a CoFe-like metal, about 1 nm of MgO and heavily doped n-type silicon at 300 K.

- **Metal:** $\rho_F=20\ \mu\Omega\,$cm, $\lambda_F=10$ nm, $\beta=0.5$.
- **Silicon:** $n=3\times10^{19}\ \mathrm{cm^{-3}}$, mobility 100 cm²/Vs, $\tau_s=1$ ns.
- **Barrier:** $RA=100\ \Omega\,\mu$m², $\gamma=0.6$.

The current density is 1000 A/cm², or $10^{-5}$ A/µm².

At this doping the Fermi level lies 12 meV above the band edge, so the silicon is mildly degenerate. Fermi statistics give $D/\mu=35.55$ mV, where $\mu$ is the mobility, instead of $kT/e=25.85$ mV. Hence $D=100\times0.03555=3.56$ cm²/s and

$$\lambda_N=\sqrt{3.555\times10^{-9}}\ \mathrm{cm}=596\ \mathrm{nm}.$$

The silicon resistivity is $1/(en\mu)=2.081$ mΩ cm, or 20.81 Ω µm; that of the metal is 0.2 Ω µm. Therefore

$$r_N=20.81\times0.596=12.4\ \Omega\,\mu\mathrm m^2,\qquad
r_F=\frac{0.2\times0.010}{0.75}=0.00267\ \Omega\,\mu\mathrm m^2 .$$

Their ratio is about 4650, and the ideal direct contact gives $P=0.5/4653=1.1\times10^{-4}$. This value assumes no interface resistance at all, which a real metal–silicon contact cannot reach. The few conduction modes of the silicon already give a Sharvin resistance of about 0.12 Ω µm², some 46 times $r_F$. If this interface, or a Schottky barrier on top of it, transmits the two spins differently, it acts as the barrier in (5). A one-dimensional step estimate with the $k_\pm$ above and the silicon masses gives $|P|$ of a few $10^{-3}$: still small, but well above $10^{-4}$.

The two escapes fail here. The first needs $1-\beta^2\approx0.002/12.4=1.6\times10^{-4}$, so $\beta$ must lie within about $10^{-4}$ of unity. The second needs $L\approx0.00267/20.81\ \mu$m $=0.13$ nm, less than an atomic spacing and outside diffusion theory.

With the barrier, $r_b=100/0.64=156\ \Omega\,\mu$m² and

$$P=\frac{0.5\times0.00267+0.6\times156.25}{0.00267+12.41+156.25}=0.56 .$$

This is about 5200 times the value for the ideal direct contact. The dependence on barrier resistance, with everything else fixed, is:

| $RA$ (Ω µm²) | $P$, $\gamma=0.6$ | $P$, $\gamma=0$ |
|---:|---:|---:|
| 1 | 0.067 | $9.9\times10^{-5}$ |
| 10 | 0.33 | $6.0\times10^{-5}$ |
| 100 | 0.56 | $1.2\times10^{-5}$ |
| 1000 | 0.60 | $1.3\times10^{-6}$ |

Half restoration occurs at $RA=7.9\ \Omega\,\mu$m². The last column shows that resistance without selectivity makes injection worse.

These results were tested against a resistor network for the two spins, built from local conductivities, spin-flip rates and interface conductances, without using (5). It gives $1.0746\times10^{-4}$ for the direct contact and 0.5559 for the selective barrier, in agreement with the formulas. A further case isolates the cause: keeping the contact direct and $\rho_F$ fixed, but lengthening $\lambda_F$ hypothetically until $r_F=100r_N$, raises $P$ to 0.495. The large difference in resistivity remains, yet the polarization returns.

At the stated current the silicon accumulation rises from 0.027 µV to

$$a_N=2\times12.41\times0.556\times10^{-5}\ \mathrm V=138\ \mu\mathrm V .$$

On the metal side it is $-0.003$ µV. The sign is negative because $P$ exceeds $\beta$: by (2), the metal must then supply more spin current than its bulk source $\beta J$. The barrier sustains the large difference between the two sides.

## What real contacts change

The assumed $\gamma=0.6$ is favourable. Disorder or interface states may reduce it, and $P$ falls in proportion while $r_b$ is held fixed and $\beta r_F$ is negligible. A depletion layer in the silicon can also lower $P$, by an amount that depends strongly on the height of the Schottky barrier. If this layer acts as a separate, unselective resistance $r_d$ in series, (4) gains $2r_dJ_s$ on the right, and the denominator of (5) gains $r_d$. A semiclassical tunnelling estimate without image-force lowering gives the values below. It is good to about a factor of two in $r_d$, and the depletion widths, 3.7 and 4.7 nm, are close to the donor spacing of 3.2 nm, so a smooth barrier is only a rough picture:

- for a 0.3 eV Schottky barrier, $r_d=3.9\ \Omega\,\mu$m² and $P=0.54$;
- for 0.5 eV, $r_d=56\ \Omega\,\mu$m² and $P=0.42$.

This series picture requires electrons to lose coherence between oxide and depletion layer, for example in interface states, and only then does a low Schottky barrier protect the polarization. If electrons tunnel coherently through both, the selectivity need not be diluted, but the transmissions multiply. In a one-dimensional model $RA$ then rises roughly 20-fold for 0.3 eV and some 300-fold for 0.5 eV. The Schottky barrier then costs current and accumulation per volt rather than polarization.

Silicon's six valleys together give an isotropic mobility. If strain left only the two with their heavy axis along the current, at the same density, scattering time and spin lifetime, $r_N$ would rise to 29 Ω µm² and $P$ would fall to 0.51.

The linear approximation is adequate at this current as long as the total contact resistance stays near 100 Ω µm². The product $J\,RA$ is 1 mV, small beside $kT/e$, and the estimated finite-bias change in conductance is about 1%. The spin polarization of the electron density is $a_N/(2D/\mu)=0.138/71.1=0.2\%$. Drift changes $r_N$ by less than 0.2%. The applied voltage adds only 0.01 MV/cm to the oxide field, far below a rough breakdown scale of several MV/cm. Any built-in field comes on top of this. The charge of the two depletion layers above, with a relative permittivity of about 10 for MgO, gives 2 to 2.6 MV/cm, which is of the same order as that scale.

Thickness control is more demanding. For an assumed oxide barrier of 1 eV and a tunnelling mass of 0.4 electron masses, each added 0.1 nm multiplies $RA$ by 1.9. Going from 100 to 7.9 Ω µm² thus takes a reduction of only about 0.4 nm.

Two further effects lie outside (5). Spin flips in the barrier or in interface states would violate the matching condition (4). A transverse magnetic field of 5.7 mT turns a spin by one radian in 1 ns, so stray fields of that size would reduce the accumulation in the silicon behind the barrier. That is a loss of stored spin rather than of injected polarization, since a smaller accumulation opposes the injection less. Neither effect is included in the values 0.56 and 138 µV. The remaining values are in the numerical output.

## Computed results

```
Temperature: 300 K
F resistivity: 20 uohm cm
F spin diffusion length: 10 nm; beta = 0.5
Si electron density: 3.0e+19 cm^-3
Si mobility: 100 cm2/Vs; spin lifetime: 1 ns
Si masses (m_e): long 0.92, transverse 0.19
Barrier RA: 100 ohm um2; gamma = 0.6
Oxide thickness: 1 nm
Current density: 1000 A/cm2
Si effective density of states: 2.74e+19 cm^-3
Si Fermi level above band edge: 12.2 meV
kT/e: 25.85 mV; D/mobility: 35.55 mV
Si diffusion constant: 3.56 cm2/s
Si resistivity: 2.081 mohm cm
Si spin diffusion length: 596 nm
r_F: 0.00267 ohm um2
r_N: 12.41 ohm um2; r_N/r_F = 4652
r_b: 156.25 ohm um2
P direct: formula 1.0746e-04, network 1.0746e-04
P barrier: formula 0.5559, network 0.5559
P unselective barrier, same RA: network 1.186e-05
Gain in P from the selective barrier: 5173
P direct with r_F raised to 100 r_N: network 0.4950
RA for P = gamma/2: 7.94 ohm um2
RA 1 ohm um2: P = 0.0672; with gamma=0: 9.94e-05
RA 10 ohm um2: P = 0.3345; with gamma=0: 5.95e-05
RA 100 ohm um2: P = 0.5559; with gamma=0: 1.19e-05
RA 1000 ohm um2: P = 0.5953; with gamma=0: 1.32e-06
Si accumulation, direct: 0.0267 uV
Si accumulation, barrier: 137.9 uV
F accumulation, barrier: -0.00298 uV
Toy k_up, k_down, kappa, k_N: 10.0, 4.0, 10.0, 1.0 1/nm
Toy gamma, thick limit: 0.1837
Toy gamma at 0.5 and 1.0 nm: 0.1836, 0.1837
Toy transmission drop, 0.5 to 1.0 nm: factor 2.203e+04
Depletion, height 0.3 eV: width 3.67 nm
  series RA 3.86 ohm um2; incoherent P = 0.5434
Depletion, height 0.5 eV: width 4.70 nm
  series RA 56.25 ohm um2; incoherent P = 0.4168
Two heavy-axis valleys: r_N 28.70 ohm um2, P 0.5069
Si field: 2.08 V/cm
Drift changes r_N by -0.174 %, P to 0.5559
Barrier voltage J*RA: 1.00 mV
Finite-bias change of conductance: 1.25 %
Spin polarization of Si density: 0.194 %
Oxide field: 0.0100 MV/cm
Assumed oxide barrier: 1.0 eV, mass 0.4 m_e
RA factor per 0.1 nm of oxide: 1.91
Transverse field for one radian in tau: 5.69 mT
```
